DARK CURRENT RECTIFICATION AT AN IDEAL SEMICONDUCTOR–LIQUID JUNCTION
Margin comments in the form of problems with solutions

The annotated line:

j = e k_et c_ox n_s0 [1 − exp(−eη/k_BT)]

Symbols. An n-type semiconductor touches a solution that holds the one-electron couple Ox + e⁻ ⇌ Red. U is the electrode potential against a fixed reference electrode, U_eq is its value at zero current, and η = U − U_eq is the overpotential. Anodic current counts as positive, and e is the positive elementary charge. The electron density at the crystal surface is n_s, with the value n_s0 at η = 0. The number densities of the dissolved ions at the surface are c_ox and c_red. The rate constant k_et has the unit cm⁴/s, so that k_et c_ox n_s is a number of transfers per area and time. The thermal voltage is V_T = k_BT/e, which is 25.9 mV at 300 K.

Premises. The junction is dark, and one band exchanges carriers with the couple. Its carriers are nondegenerate. Solution transport keeps c_ox and c_red at the surface equal to their bulk values, and ohmic drops are zero. The band edges are pinned: the potential difference between the crystal surface and the solution does not depend on U.

COMMENT 1, beside "n_s = n_s0 exp(−eη/k_BT)"

Problem. Show that pinned band edges put the whole overpotential into the surface density. Assume that electrons at the surface are in equilibrium with those in the interior.

Solution. On the electron energy scale, the Fermi level of the interior is E_F = −eU + constant. The conduction band edge at the surface, E_cs, is fixed relative to the solution. With the effective density of states N_c, a nondegenerate band has

n_s = N_c exp[−(E_cs − E_F)/k_BT].

A change of U by η lowers E_F by eη and leaves E_cs in place. Hence

n_s = n_s0 exp(−η/V_T).

The same step in terms of band bending: let V be the barrier, in volts, that electrons climb from the interior to the surface. Then n_s = N_D exp(−V/V_T), where N_D is the electron density of the interior, and V = V_0 + η. A negative η lowers the barrier and fills the surface with electrons.

COMMENT 2, beside the "1" in the bracket

Problem. The anodic partial current comes from Red, which injects electrons into the conduction band. Why is it independent of η, and why does it carry the factor c_ox n_s0, although Ox takes no part in the injection?

Solution. The injection rate per area is ν c_red. The coefficient ν depends on the energy of the couple relative to the band states at the surface, and on the density of empty states there. Pinning fixes the first. Nondegeneracy fixes the second, because the empty states then make up nearly the whole band at any n_s considered. So ν does not depend on η.

At η = 0 the two partial rates cancel:

ν c_red = k_et c_ox n_s0.

The product k_et c_ox n_s0 is therefore another way to write the injection rate. The net current is

j = e ν c_red − e k_et c_ox n_s = j_0 [1 − exp(−η/V_T)], with j_0 = e k_et c_ox n_s0.

For η → +∞ the current saturates at j_0. For negative η it is cathodic and grows exponentially.

COMMENT 3, beside "transfer coefficient 1"

Problem. Find the cathodic transfer coefficient, the slope of the measured net current on a logarithmic plot, and the rectification ratio at ±η.

Solution. The cathodic partial current is j_c = j_0 exp(−η/V_T). Its transfer coefficient is

α_c = −V_T d ln j_c/dη = 1.

The rate constant k_et has not changed with potential. The coefficient 1 comes from the number of electrons at the surface.

The net current for η < 0 has the magnitude |j| = j_0 [exp(|η|/V_T) − 1], so that |η| = V_T ln(1 + |j|/j_0). Differentiation gives

d|η|/d log₁₀|j| = V_T ln 10 · [1 − exp(−|η|/V_T)].

The full slope V_T ln 10 is 59.5 mV per decade at 300 K. The net current reaches 95 percent of this slope at |η| = 77.4 mV. Closer to equilibrium the plot of the net current has a smaller slope in volts per decade, while α_c is still 1. At η = 0 the curve is linear, with dj/dη = j_0/V_T.

For equal and opposite overpotentials, the magnitudes of the currents have the ratio

[exp(|η|/V_T) − 1]/[1 − exp(−|η|/V_T)] = exp(|η|/V_T).

The rectification ratio thus contains neither k_et nor a concentration.

COMMENT 4, beside "a shift of (k_BT/e) ln 10 per decade of c_ox"

Problem. The prefactor j_0 contains c_ox. Does a tenfold c_ox raise j_0 tenfold? Which potential shifts at fixed current, U or η? Keep c_red constant and let the band edges stay where they are.

Solution. The density n_s0 belongs to the equilibrium potential, and this moves with c_ox. For a dilute solution the Nernst equation reads

U_eq = U° + V_T ln(c_ox/c_red).

Let n° be the surface density at U = U°. Comment 1 gives n_s = n° exp[−(U − U°)/V_T], and at U = U_eq this becomes

n_s0 = n° c_red/c_ox.

So c_ox n_s0 = n° c_red, and j_0 does not change with c_ox. Written with U, the current is

j = e k_et n° {c_red − c_ox exp[−(U − U°)/V_T]}.

At fixed j and c_red the product c_ox exp[−(U − U°)/V_T] is fixed. A tenfold c_ox therefore moves U by +V_T ln 10. The equilibrium potential moves by the same amount, and η stays the same. The shift appears on the axis of U and is absent from the axis of η.

COMMENT 5, beside "electrons at the surface are in equilibrium with the interior"

Problem. Drop this assumption. Let the interior supply electrons to the surface with the net flux v(n_e − n_s), where n_e = n_s0 exp(−η/V_T) and v is a constant supply velocity. Which parts of the result survive?

Solution. Write s = k_et c_ox, which is also a velocity. By Comment 2 the net reaction consumes s(n_s − n_s0) electrons per area and time. In the steady state

v(n_e − n_s) = s(n_s − n_s0), so n_s = (v n_e + s n_s0)/(v + s).

The current is −e times this flux:

j = −e [s v/(s + v)] (n_e − n_s0) = [j_0/(1 + s/v)] [1 − exp(−η/V_T)].

The bracket is unchanged, and with it the transfer coefficient, the saturation and the rectification ratio. The prefactor is smaller.

The concentration shift does change. By Comment 4, n_e = n° exp[−(U − U°)/V_T], which at fixed U does not depend on c_ox. The cathodic term is then proportional to [s v/(s + v)] exp[−(U − U°)/V_T]. If this term is held constant while c_ox varies,

dU/d log₁₀ c_ox = V_T ln 10 · v/(v + s).

For s ≪ v this is the full shift of Comment 4. For s ≫ v it vanishes, although the slope against log j_c is still V_T ln 10. Within this model the slope cannot tell whether supply or transfer limits the current, whereas the concentration shift can.

COMMENT 6, beside "conduction band"

Problem. Carry the result over to a p-type crystal whose valence band exchanges holes with the couple, h⁺ + Red ⇌ Ox. Keep the other premises.

Solution. The valence band edge at the surface, E_vs, is pinned. With the effective density of states N_v the hole density there is

p_s = N_v exp[−(E_F − E_vs)/k_BT].

A positive η lowers E_F by eη, so p_s = p_s0 exp(+η/V_T). Red captures holes at the rate k_ht c_red p_s, which is an anodic current. Ox injects holes at a rate that is proportional to c_ox and independent of η, for the reasons given in Comment 2. Balance at η = 0 yields

j = j_0 [exp(η/V_T) − 1], with j_0 = e k_ht c_red p_s0.

The exponential branch is now anodic with transfer coefficient 1, and the cathodic branch saturates at −j_0.

With p° as the hole density at U = U°, the Nernst equation gives p_s0 = p° c_ox/c_red, and

j = e k_ht p° {c_red exp[(U − U°)/V_T] − c_ox}.

At fixed j and c_ox, a tenfold c_red moves U by −V_T ln 10. Again U_eq moves along and η stays the same.

COMMENT 7, beside "pinned band edges"

Problem. A p-GaAs electrode at 300 K has the acceptor density N_A = 10¹⁶ cm⁻³, equal to its interior hole density. It stands in a solution of Fe²⁺ and Fe³⁺. Assume an equilibrium barrier for holes of V_0 = 0.5 V and a constant Helmholtz capacitance of C_H = 10⁻⁵ F/cm² between the crystal surface and the solution. The charge of adsorbed ions is constant. At η = +0.2 V, how much of η is lost to the Helmholtz layer?

Solution. In the depletion approximation the acceptor charge −eN_A fills a layer of width W, and the crystal beyond it is neutral. Integrating the field gives V = eN_A W²/(2ε_r ε_0). The magnitude of the charge per area is then

Q = eN_A W = √(2ε_r ε_0 e N_A V).

The static dielectric constant of GaAs is ε_r = 12.87 (300 K, compiled value listed by Rakita 2019).

The crystal is charged negatively against the solution, so U = constant − V − Q/C_H. A positive η reduces both terms:

η = (V_0 − V) + (Q_0 − Q)/C_H,

where Q_0 is the charge at V_0. Set V_a = 2ε_r ε_0 e N_A/C_H², so that Q/C_H = √(V_a V), and set B = V_0 + √(V_a V_0) − η. The equation V + √(V_a V) = B is quadratic in √V, and its positive root gives

V = B + V_a/2 − √(V_a B + V_a²/4).

The barrier at this bias is 0.3010 V, which is more than ten thermal voltages. The part of η lost to the Helmholtz layer is

δ = η − (V_0 − V) = 0.958 mV,

less than a twentieth of V_T. Since p_s = N_A exp(−V/V_T), the surface hole density is exp(−δ/V_T) = 0.964 times its value for pinned edges. The ideal law sets this factor to 1.

COMMENT 8, beside the finished curve

Problem. Take the electrode of Comment 7 with pinned edges. The solution contains c_red = 6 × 10¹⁹ Fe²⁺ ions per cm³. Assume a rate constant k_ht = 10⁻¹⁷ cm⁴/s and a supply velocity v = 10⁶ cm/s for holes, and let Fe²⁺ capture every hole that is consumed at the surface. Find the currents at η = ±0.2 V. Then dilute Fe²⁺ tenfold at constant Fe³⁺ and find what changes.

Solution. The surface hole density at equilibrium is

p_s0 = N_A exp(−V_0/V_T) = 3.98 × 10⁷ cm⁻³.

The transfer velocity is s = k_ht c_red = 600 cm/s. The argument of Comment 5 holds for holes as well, and s/v = 6.00 × 10⁻⁴ is less than a thousandth. The prefactor 1/(1 + s/v) is therefore set to 1. The saturation current density of the model junction is

j_0 = e k_ht c_red p_s0 = 3.83 × 10⁻⁹ A/cm².

The two branches give

η = +0.2 V: j = 8.77 × 10⁻⁶ A/cm² (Fe²⁺ is oxidised)
η = −0.2 V: j = −3.83 × 10⁻⁹ A/cm² (Fe³⁺ injects holes)

The cathodic value differs from −j_0 by less than a thousandth of j_0. The rectification ratio is exp(|η|/V_T) = 2290, and it does not depend on the assumed k_ht or V_0.

Now dilute Fe²⁺ tenfold. The equilibrium potential rises by V_T ln 10 = 59.5 mV, the equilibrium barrier falls by the same amount, and p_s0 grows tenfold. The product c_red p_s0 is unchanged, and so is j_0. To carry the former anodic current, the electrode needs a potential U that is higher by 59.5 mV, at the same η.

If U is held at its former value instead, η drops to 140 mV. The capture term j + j_0 falls to a tenth, while the injection term j_0 stays. The net current becomes

j = 8.73 × 10⁻⁷ A/cm².

For this junction, then, Fe²⁺ sets the position of the anodic branch on the axis of U, and Fe³⁺ sets the height of the cathodic plateau.